\section*{Strong-coupling thermodynamics from the Hamiltonian of mean force}

A system S and a bath B have the Hamiltonian
\begin{equation}
H(\lambda)=H_S(\lambda)+H_B+H_{SB}.
\end{equation}
The control parameter $\lambda$ follows a prescribed protocol and enters neither $H_B$ nor $H_{SB}$. None of the three terms depends on temperature, the coupling may have any strength, and all partition functions and averages are taken to be finite. Apart from the driving, S and B together are isolated, so the work done on them is
\begin{equation}\label{work}
W=\int dt\,\dot\lambda\,\langle\partial_\lambda H_S\rangle=\Delta\langle H\rangle .
\end{equation}
The temperature $T$ is that of the initial preparation, and $\beta=1/k_BT$ stays fixed during a process.

Problems 1 to 4 are classical. The phase-space points of system and bath are $x$ and $y$, and the measures $dx$ and $dy$ contain a factor $1/2\pi\hbar$ for each degree of freedom. The joint density is $\rho(x,y)$, its system marginal is $\rho_S(x)$, and $\langle\cdots\rangle$ is the average with $\rho$. The average $\langle\cdots\rangle_B$ uses the free-bath density $e^{-\beta H_B}/Z_B$, where $Z_B=\int dy\,e^{-\beta H_B}$.

\subsection*{Problem 1. Eliminating the bath}

Find a function $H^*(x)$ whose Boltzmann distribution is the system marginal of $\sigma=e^{-\beta H}/Z$. Fix its additive constant by requiring its partition function to be $Z/Z_B$. Then find the equilibrium density of the bath at fixed $x$.

\begin{quote}
\textbf{Predict.} Can $H^*-H_S$ depend on $\beta$? Can it depend on $\lambda$?
\end{quote}

\paragraph{Solution.} Integrating over the bath and dividing by $Z_B$ defines the Hamiltonian of mean force,
\begin{equation}\label{hmf}
e^{-\beta H^*}=\frac{1}{Z_B}\int dy\,e^{-\beta H}.
\end{equation}
The factor $e^{-\beta H_S}$ comes out of the integral, which leaves
\begin{equation}\label{hmfcl}
H^*=H_S-k_BT\ln\langle e^{-\beta H_{SB}}\rangle_B .
\end{equation}
The added term can depend on $x$ and $\beta$, but it contains no $\lambda$. Integrating \eqref{hmf} over $x$ gives the partition function, and with it the marginal and the equilibrium free energy:
\begin{equation}\label{zstar}
Z^*=\frac{Z}{Z_B},\qquad \sigma_S=\frac{e^{-\beta H^*}}{Z^*},\qquad F_{\rm eq}=-k_BT\ln Z^* .
\end{equation}
The conditional density of the bath is the quotient $\sigma/\sigma_S$,
\begin{equation}\label{cond}
\sigma(y|x)=\frac{e^{-\beta(H-H^*)}}{Z_B}.
\end{equation}
It is independent of $\lambda$, because $H_S$ cancels in $H-H^*$.

\subsection*{Problem 2. Energy and entropy}

Require the equilibrium relations $U=\partial_\beta(\beta F_{\rm eq})$ and $TS=U-F_{\rm eq}$. Write $U$ and $S$ as averages over the system, extend them to arbitrary $\rho_S$, and evaluate $U-TS$.

\begin{quote}
\textbf{Predict.} Is $U$ the average of $H^*$? Look for every place where $\beta$ occurs in $Z^*$.
\end{quote}

\paragraph{Solution.} The derivative of $Z^*=\int dx\,e^{-\beta H^*}$ acts on the explicit $\beta$ and on $H^*$, so in equilibrium $U=\langle\partial_\beta(\beta H^*)\rangle$. From \eqref{zstar}, $\beta F_{\rm eq}=\beta\langle H^*\rangle+\langle\ln\sigma_S\rangle$, and subtracting this from $\beta U$ gives $S/k_B$. We define both quantities out of equilibrium by replacing $\sigma_S$ with $\rho_S$:
\begin{equation}\label{US}
U=\langle H^*+\beta\,\partial_\beta H^*\rangle,\qquad
\frac{S}{k_B}=-\langle\ln\rho_S\rangle+\beta^2\langle\partial_\beta H^*\rangle .
\end{equation}
Here $\partial_\beta$ acts on $H^*$ at fixed $x$ and $\lambda$, and not on $\rho_S$. The derivative terms cancel in the free energy:
\begin{equation}\label{F}
F\equiv U-TS=\langle H^*\rangle+k_BT\langle\ln\rho_S\rangle
=F_{\rm eq}+k_BT\,D[\rho_S\|\sigma_S].
\end{equation}
The relative entropy $D[f\|g]=\int f\ln(f/g)$ of two normalised densities is zero for $f=g$ and positive otherwise, by Gibbs' inequality.

To interpret $U$, differentiate the logarithm of \eqref{hmf}:
\begin{equation}
\partial_\beta(\beta H^*)=\int dy\,\sigma(y|x)\,H-\langle H_B\rangle_B .
\end{equation}
Call the bath \emph{conditionally equilibrated} when $\rho=\rho_S(x)\,\sigma(y|x)$, with any $\rho_S$. In such a state $U$ is the total energy minus the energy of the free bath at the same temperature.

\subsection*{Problem 3. The second law}

Define the heat absorbed by the system as $Q=\Delta U-W$ and the total entropy production as $\Delta S_{\rm tot}=\Delta S-Q/T$. Show that $\Delta S_{\rm tot}\ge0$ for any protocol if the bath is conditionally equilibrated at the start.

\begin{quote}
\textbf{Predict.} Hamiltonian motion conserves $\langle\ln\rho\rangle$. Which non-negative quantity starts at zero and is free to grow?
\end{quote}

\paragraph{Solution.} The definitions give $T\Delta S_{\rm tot}=T\Delta S-\Delta U+W=W-\Delta F$. The quantity to follow is the relative entropy between the actual state and the conditionally equilibrated state with the same marginal,
\begin{equation}
\mathcal I=D\big[\rho\,\big\|\,\rho_S\,\sigma(y|x)\big]\ge0 .
\end{equation}
Insert \eqref{cond} and collect $\langle H^*\rangle$ and $\langle\ln\rho_S\rangle$ into $F$ by \eqref{F}:
\begin{equation}\label{I}
\mathcal I=\langle\ln\rho\rangle+\beta\langle H\rangle-\beta F+\ln Z_B .
\end{equation}
The first term is constant by Liouville's theorem, the second changes by $\beta W$ according to \eqref{work}, and the last is constant. Hence $W-\Delta F=k_BT\,[\mathcal I(t)-\mathcal I(0)]$. The initial condition makes $\mathcal I(0)=0$, and therefore
\begin{equation}\label{second}
\boxed{T\Delta S_{\rm tot}=W-\Delta(U-TS)=k_BT\,\mathcal I(t)\ge0 .}
\end{equation}
The proof places no condition on the size of the bath, the speed of the driving or the final state. For a different preparation the same steps give the weaker bound $\Delta S_{\rm tot}\ge-k_B\mathcal I(0)$.

\subsection*{Problem 4. Two classical couplings}

Take an oscillator in a bath of oscillators,
\begin{equation}\label{osc}
H_S=\frac{p^2}{2M}+\frac{M\omega^2q^2}{2},\qquad
H_B=\sum_j\Big(\frac{p_j^2}{2m_j}+\frac{m_j\omega_j^2q_j^2}{2}\Big),
\end{equation}
with all masses and frequencies positive. Find $H^*$ for (a) the bilinear coupling with counter-term,
\begin{equation}\label{bil}
H_{SB}=-q\sum_jc_jq_j+q^2\sum_j\frac{c_j^2}{2m_j\omega_j^2},
\end{equation}
and (b) the coupling $H_{SB}=\tfrac12\kappa q^2m_1\omega_1^2q_1^2$ to one bath mode, with $\kappa>0$.

\begin{quote}
\textbf{Predict.} One coupling shifts the bath potentials and the other narrows one of them. Which changes the bath integral?
\end{quote}

\paragraph{Solution.} (a) The counter-term completes the square, so that mode $j$ has the potential energy
\begin{equation}
\frac{m_j\omega_j^2}{2}\Big(q_j-\frac{c_jq}{m_j\omega_j^2}\Big)^2 .
\end{equation}
A shift of each $q_j$ turns the bath integral into $Z_B$. Thus $H^*=H_S$ for any $c_j$, and \eqref{US} reduces to $U=\langle H_S\rangle$ and $S=-k_B\langle\ln\rho_S\rangle$. In equilibrium the Gaussian integrals give
\begin{equation}\label{classical}
F_{\rm eq}=k_BT\ln(\beta\hbar\omega),\qquad
U=M\omega^2\langle q^2\rangle=\frac{\langle p^2\rangle}{M}=k_BT .
\end{equation}

(b) The stiffness of the mode is multiplied by $1+\kappa q^2$, and its partition function by $(1+\kappa q^2)^{-1/2}$. Hence
\begin{equation}
H^*=H_S+\tfrac12k_BT\ln(1+\kappa q^2).
\end{equation}
The added term is proportional to $1/\beta$ and drops out of $\partial_\beta(\beta H^*)$, so again $U=\langle H_S\rangle$. The entropy acquires the term $-\tfrac12k_B\langle\ln(1+\kappa q^2)\rangle$, which is the entropy the equilibrated mode loses by being narrowed.

\subsection*{Problem 5. The quantum version}

Let $\rho$ be a density operator that evolves unitarily, with $\rho_S={\rm Tr}_B\,\rho$. Carry \eqref{US} and \eqref{second} over to this case.

\begin{quote}
\textbf{Predict.} Which of \eqref{hmf} and \eqref{hmfcl} still yields the reduced equilibrium state when the terms of $H$ do not commute?
\end{quote}

\paragraph{Solution.} The step to \eqref{hmfcl} factorised the exponential of a sum, which uses commutativity. We therefore keep \eqref{hmf}, with a partial trace in place of the integral:
\begin{equation}\label{hmfq}
H^*=-k_BT\ln\frac{{\rm Tr}_B\,e^{-\beta H}}{Z_B}.
\end{equation}
Equation \eqref{zstar} follows as before. Cyclicity of the trace gives $\partial_\beta{\rm Tr}\,e^{-A}=-{\rm Tr}(e^{-A}\partial_\beta A)$ even when $A$ and $\partial_\beta A$ do not commute. With $A=\beta H^*$, the derivation of \eqref{US} and \eqref{F} goes through unchanged. Now $-k_B\langle\ln\rho_S\rangle$ is the von Neumann entropy $S_{\rm vN}$, and $D[\rho\|\sigma]={\rm Tr}\,\rho(\ln\rho-\ln\sigma)$.

In place of a conditional density, use the difference
\begin{equation}
\mathcal I=D[\rho\|\sigma]-D[\rho_S\|\sigma_S],
\end{equation}
with both Gibbs states taken at the current $\lambda$. The first term equals $\langle\ln\rho\rangle+\beta\langle H\rangle+\ln Z$, and the second equals $\beta F+\ln Z^*$. Their difference is again \eqref{I}. Quantum relative entropy does not increase under a partial trace (the monotonicity theorem), so $\mathcal I\ge0$. Unitary evolution conserves $\langle\ln\rho\rangle$. Hence \eqref{second} holds for every initial state with $\mathcal I(0)=0$. We take the joint Gibbs state $\rho(0)=\sigma$, for which both relative entropies vanish.

\subsection*{Problem 6. The damped quantum oscillator}

Quantise the model \eqref{osc} with the coupling \eqref{bil}. Find the equilibrium values of $F_{\rm eq}$, $\langle q^2\rangle$, $\langle p^2\rangle$ and $U$.

\begin{quote}
\textbf{Predict.} The classical $Z^*$ is independent of the $c_j$. Which combination of normal-mode frequencies must then be independent of them, and is that enough to fix the quantum $Z^*$?
\end{quote}

\paragraph{Solution.} The squared normal-mode frequencies $w_k^2$ are the eigenvalues of the mass-weighted force-constant matrix $K$. With index $0$ for the system, its nonzero entries are
\begin{equation}
K_{00}=\omega^2+\sum_j\frac{c_j^2}{Mm_j\omega_j^2},\qquad
K_{jj}=\omega_j^2,\qquad
K_{0j}=K_{j0}=-\frac{c_j}{\sqrt{Mm_j}} .
\end{equation}
Eliminating the bath rows from $\det(z^2+K)$ gives
\begin{equation}\label{G}
\frac{\prod_k(z^2+w_k^2)}{\prod_j(z^2+\omega_j^2)}=G(z)\equiv z^2+\omega^2+z\hat\gamma(z),
\end{equation}
where
\begin{equation}\label{kernel}
\hat\gamma(z)=\sum_j\frac{c_j^2}{Mm_j\omega_j^2}\,\frac{z}{z^2+\omega_j^2}
\end{equation}
is the Laplace transform of the damping kernel $\gamma(t)=\sum_jc_j^2\cos(\omega_jt)/(Mm_j\omega_j^2)$.

A quantum mode of frequency $w$ has the inverse partition function
\begin{equation}
2\sinh\frac{\beta\hbar w}{2}=\beta\hbar w\prod_{n=1}^\infty\Big(1+\frac{w^2}{\nu_n^2}\Big),\qquad
\nu_n=\frac{2\pi n}{\beta\hbar}.
\end{equation}
Form $Z_B/Z$ from these factors. The prefactors are fixed by \eqref{G} at $z=0$, which says $\prod_kw_k/\prod_j\omega_j=\omega$ and reproduces the classical result. The remaining factors require \eqref{G} at each $z=\nu_n$, where the coupling does enter:
\begin{equation}\label{Fsum}
\beta F_{\rm eq}=\ln(\beta\hbar\omega)+\sum_{n=1}^\infty\ln\frac{G(\nu_n)}{\nu_n^2}.
\end{equation}

\begin{quote}
\textbf{Predict.} Does the coupling widen or narrow the position distribution? What about the momentum distribution?
\end{quote}

For a parameter $\theta$ of $H_S$, the trace identity of Problem 5 gives $\partial_\theta F_{\rm eq}=\langle\partial_\theta H_S\rangle$. The choice $\theta=\omega^2$ yields $M\langle q^2\rangle/2$. The choice $\theta=M$, at fixed $M\omega^2$ and fixed bath parameters $c_j$, $m_j$, $\omega_j$, yields $-\langle p^2\rangle/2M^2$; in this variation $\omega^2$ and $\hat\gamma$ are both proportional to $1/M$. The results are
\begin{equation}\label{qsum}
\langle q^2\rangle=\frac{k_BT}{M}\Big[\frac1{\omega^2}+2\sum_{n=1}^\infty\frac1{G(\nu_n)}\Big],
\end{equation}
\begin{equation}\label{psum}
\langle p^2\rangle=Mk_BT\Big[1+2\sum_{n=1}^\infty\Big(1-\frac{\nu_n^2}{G(\nu_n)}\Big)\Big].
\end{equation}
The coupling raises every $G(\nu_n)$, so it lowers $\langle q^2\rangle$ and raises $\langle p^2\rangle$. The reduced state therefore differs from the Gibbs state of $H_S$, and the classical identity $H^*=H_S$ is lost.

To find $U$, differentiate \eqref{Fsum} using $\beta\,\partial_\beta\nu_n=-\nu_n$. Subtracting $\langle H_S\rangle$, formed from \eqref{qsum} and \eqref{psum}, leaves
\begin{equation}\label{Usum}
U-\langle H_S\rangle=-k_BT\sum_{n=1}^\infty\frac{\nu_n^2}{G(\nu_n)}\,\frac{d\hat\gamma}{dz}\bigg|_{z=\nu_n}.
\end{equation}

\subsection*{Problem 7. Drude damping and the operator $H^*$}

Take the continuum limit in which the weights $c_j^2/(Mm_j\omega_j^2)$ in the frequency interval $du$ add up to $(2/\pi)\,\gamma\omega_D^2\,du/(u^2+\omega_D^2)$. Here $\gamma$ is the damping rate and $\omega_D$ the Drude frequency. All Drude results are understood as limits of finite-bath results. Evaluate the sums of Problem 6 and construct $H^*$.

\begin{quote}
\textbf{Predict.} Is $U$ above or below $\langle H_S\rangle$?
\end{quote}

\paragraph{Solution.} The integral that replaces \eqref{kernel} gives
\begin{equation}
\hat\gamma(z)=\frac{\gamma\omega_D}{z+\omega_D},\qquad \gamma(t)=\gamma\omega_De^{-\omega_Dt}\quad(t\ge0).
\end{equation}
Since $\hat\gamma$ decreases with $z$, \eqref{Usum} shows that $U>\langle H_S\rangle$. Next factorise
\begin{equation}\label{cubic}
(z+\omega_D)\,G(z)=z^3+\omega_Dz^2+(\omega^2+\gamma\omega_D)z+\omega^2\omega_D=\prod_{i=1}^3(z+r_i),
\end{equation}
and assume the $r_i$ distinct. Put $a_i=r_i/\nu_1$ and $d=\omega_D/\nu_1$, so that $G(\nu_n)/\nu_n^2=\prod_i(1+a_i/n)/(1+d/n)$. The $z^2$ coefficient in \eqref{cubic} shows that $\sum_ia_i=d$. The exponential factors in Weierstrass's product for the gamma function then cancel, and
\begin{equation}\label{Fgamma}
\beta F_{\rm eq}=\ln\frac{\beta\hbar\omega\,\Gamma(1+d)}{\prod_i\Gamma(1+a_i)} .
\end{equation}
Both $a_i$ and $d$ are proportional to $\beta$. With the digamma function $\psi=\Gamma'/\Gamma$ it follows that
\begin{equation}\label{Ugamma}
\beta U=1+d\,\psi(1+d)-\sum_ia_i\psi(1+a_i).
\end{equation}

For the variances use the partial fractions
\begin{equation}
\frac1{G}=\sum_i\frac{C_i}{z+r_i},\qquad
1-\frac{z^2}{G}=-\sum_i\frac{r_i^2C_i}{z+r_i},\qquad
C_i=\frac{\omega_D-r_i}{\prod_{l\ne i}(r_l-r_i)} .
\end{equation}
Both functions fall as $z^{-2}$, so the residues of each add to zero. In that case the series for $\psi$ allows $\sum_n1/(\nu_n+r_i)$ to be replaced by $-\psi(1+a_i)/\nu_1$, giving
\begin{equation}\label{moments}
\begin{aligned}
\langle q^2\rangle&=\frac{k_BT}{M\omega^2}-\frac{\hbar}{\pi M}\sum_iC_i\,\psi(1+a_i),\\
\langle p^2\rangle&=Mk_BT+\frac{\hbar M}{\pi}\sum_ir_i^2C_i\,\psi(1+a_i).
\end{aligned}
\end{equation}

\begin{quote}
\textbf{Predict.} Two variances and a normalisation must be matched. Which three parameters does $H^*$ need?
\end{quote}

The Gibbs state of a positive quadratic Hamiltonian has a Gaussian Wigner function, and integrating out the bath leaves a Gaussian. Its means vanish by parity, and $\langle qp+pq\rangle=0$ by time reversal. Define $v=\sqrt{\langle q^2\rangle\langle p^2\rangle}/\hbar$ and take $v>1/2$. The reduced state is then the thermal state of
\begin{equation}\label{Hstar}
H^*=\frac{p^2}{2M^*}+\frac{M^*\Omega^2q^2}{2}+\varepsilon ,
\end{equation}
with an effective mass, an effective frequency and an energy offset. That thermal state has $v=\tfrac12\coth(\beta\hbar\Omega/2)$, $\langle q^2\rangle=\hbar v/M^*\Omega$, $\langle p^2\rangle=\hbar vM^*\Omega$ and $Z^*=e^{-\beta\varepsilon}\sqrt{v^2-1/4}$. Inverting these relations gives
\begin{equation}\label{params}
\begin{gathered}
\Omega=\frac{1}{\beta\hbar}\ln\frac{v+1/2}{v-1/2},\qquad
M^*=\frac1\Omega\sqrt{\frac{\langle p^2\rangle}{\langle q^2\rangle}},\\
\varepsilon=F_{\rm eq}+\tfrac12k_BT\ln\big(v^2-\tfrac14\big).
\end{gathered}
\end{equation}
The level populations form a geometric series with mean quantum number $v-1/2$. Hence $\langle H^*\rangle=\hbar\Omega v+\varepsilon$ and
\begin{equation}\label{SvN}
\frac{S_{\rm vN}}{k_B}=\big(v+\tfrac12\big)\ln\big(v+\tfrac12\big)-\big(v-\tfrac12\big)\ln\big(v-\tfrac12\big).
\end{equation}

\subsection*{Problem 8. Equilibrium and a frequency jump at $k_BT$ comparable to $\hbar\gamma$}

Model a defect vibration in a gate oxide as a Drude-damped oscillator with the assumed parameters $\hbar\omega=50$~meV, $\hbar\gamma=25$~meV and $\hbar\omega_D=250$~meV. All numbers below belong to this model. At $T=300$~K the thermal energy is $k_BT=25.85$~meV, so $k_BT/\hbar\gamma=1.03$.

(a) Evaluate $H^*$, $U$ and $S$ in equilibrium. (b) Starting from the joint Gibbs state, let the frequency jump suddenly to $\omega'$, with $\hbar\omega'=60$~meV. Find the work, the entropy production just after the jump, and bounds on the entropy production at later times.

\paragraph{Solution of (a).} The factorisation \eqref{cubic} gives $\hbar r_1=223.4$~meV and $\hbar r_{2,3}=(13.3\pm51.2\,\mathrm i)$~meV. Equation \eqref{moments} then gives $v=0.749$, which exceeds $1/2$ as required. The last column of the table follows from \eqref{Fgamma}, \eqref{Ugamma}, \eqref{moments}, \eqref{params} and \eqref{SvN}, with $TS=U-F_{\rm eq}$. The classical column follows from \eqref{classical}, and the uncoupled column from the thermal state of \eqref{Hstar} with $H^*=H_S$.

\begin{center}
\begin{tabular}{lccc}
\hline
 & classical, any $\gamma$ & quantum, $\gamma=0$ & quantum, Drude\\
\hline
$M\omega^2\langle q^2\rangle/k_BT$ & 1 & 1.294 & 1.278\\
$\langle p^2\rangle/Mk_BT$ & 1 & 1.294 & 1.643\\
$M^*/M$ & 1 & 1 & 1.361\\
$\hbar\Omega$ (meV) & 50.00 & 50.00 & 41.66\\
$\varepsilon$ (meV) & 0 & 0 & 10.71\\
$F_{\rm eq}$ (meV) & 17.05 & 20.96 & 25.79\\
$\langle H_S\rangle$ (meV) & 25.85 & 33.45 & 37.76\\
$\langle H^*\rangle$ (meV) & 25.85 & 33.45 & 41.93\\
$U$ (meV) & 25.85 & 33.45 & 40.52\\
$-\langle\ln\rho_S\rangle$ & 0.340 & 0.483 & 0.624\\
$S/k_B$ & 0.340 & 0.483 & 0.570\\
\hline
\end{tabular}
\end{center}

With Drude damping $M^*>M$ and $\Omega<\omega$, and the three energies $\langle H_S\rangle$, $\langle H^*\rangle$ and $U$ are all different. By \eqref{US}, a single term accounts for the gap between $U$ and $\langle H^*\rangle$ and for the gap between the two entropies:
\begin{equation}
\beta\langle\partial_\beta H^*\rangle=U-\langle H^*\rangle=T(S-S_{\rm vN})=-1.41\ \text{meV}.
\end{equation}
At these parameters the thermodynamic entropy thus lies below the von Neumann entropy.

\begin{quote}
\textbf{Predict.} A sudden jump leaves the state unchanged. Must the entropy production just after it be zero?
\end{quote}

\paragraph{Solution of (b).} Let a prime mark quantities evaluated at $\omega'$, and let $\langle\cdots\rangle_0$ be the average in the initial state. The work is the change of $\langle H\rangle$ at fixed state,
\begin{equation}
W=\tfrac12M(\omega'^2-\omega^2)\langle q^2\rangle_0=7.270\ \text{meV}.
\end{equation}
The term $\langle\ln\rho_S\rangle$ in \eqref{F} does not change in the jump, so
\begin{equation}\label{jump}
T\Delta S_{\rm tot}(0^+)=W-\langle H^{*\prime}-H^*\rangle_0 .
\end{equation}
Classically $H^*-H_S$ is independent of the control parameter by \eqref{hmfcl}, and \eqref{jump} vanishes. In the quantum model, \eqref{params} at the new frequency gives $M^{*\prime}/M=1.359$, $\hbar\Omega'=49.52$~meV and $\varepsilon'=11.42$~meV. Averaging \eqref{Hstar} with the initial variances yields $\langle H^{*\prime}-H^*\rangle_0=7.148$~meV, and therefore
\begin{equation}
T\Delta S_{\rm tot}(0^+)=0.122\ \text{meV}>0 .
\end{equation}
The sign agrees with \eqref{second}. The nonzero value shows that the quantum $H^*-H_S$ depends on the control parameter.

\begin{quote}
\textbf{Predict.} No work is done after the jump. How much further can the entropy production rise?
\end{quote}

Inserting the last form of \eqref{F} into \eqref{second} gives, at any later time,
\begin{equation}
T\Delta S_{\rm tot}(t)=W-\Delta F_{\rm eq}-k_BT\,D[\rho_S(t)\|\sigma_S'] .
\end{equation}
Equation \eqref{Fgamma} at the two frequencies gives $\Delta F_{\rm eq}=6.278$~meV. The relative entropy is non-negative, which supplies an upper bound, and \eqref{second} supplies the lower one:
\begin{equation}
0\le T\Delta S_{\rm tot}(t)\le W-\Delta F_{\rm eq}=0.991\ \text{meV}.
\end{equation}
The upper bound is reached if the reduced state relaxes to $\sigma_S'$. In that case the jump itself accounts for 12 percent of the total entropy production, and the subsequent evolution for the rest.